# Why the rank-2 Stevens factor changes sign along the rare-earth series: verification in Python

```python
# Result under test: for the Hund ground level (S, L, J) of 4f^n in LS coupling,
#   sum_i (3cos^2 theta_i - 1) = alpha_J [3Jz^2 - J(J+1)],  alpha_J = rho * alpha_L,
#   alpha_L = -2 A / [(2l-1)(2l+3) L(2L-1)],  A = sum of a_m = 3m^2 - l(l+1) over
#   m = l, l-1, ... (nu terms) = L(2l+1-2nu),  nu = n (n<=7) or n-7,  l = 3,
#   rho = [3X(X-1)-4J(J+1)L(L+1)]/[2J(J+1)(2J-1)(2J+3)], X = J(J+1)+L(L+1)-S(S+1).
# Independent road: exact diagonalization of f^n (Coulomb F^k, spin-orbit zeta).
import numpy as np, sympy as sp, scipy.sparse as sps
from scipy.special import lpmv
from scipy import constants as C
from math import factorial, sqrt
from fractions import Fraction as Fr

l = 3
ms = list(range(-l, l + 1))
xg, wg = np.polynomial.legendre.leggauss(40)

def theta(k, m):
    a = abs(m)
    t = sqrt((2*k + 1)/2*factorial(k - a)/factorial(k + a))*lpmv(a, k, xg)
    return t if m >= 0 else (-1)**a*t

# single orbitals: quadrature against formula
for ll in (1, 2, 3, 4):
    for m in range(-ll, ll + 1):
        quad = np.sum(wg*theta(ll, m)**2*(3*xg**2 - 1))
        assert abs(quad + 2*(3*m*m - ll*(ll + 1))/((2*ll - 1)*(2*ll + 3))) < 1e-12
q1 = {m: np.sum(wg*theta(l, m)**2*(3*xg**2 - 1)) for m in ms}
assert abs(sum(q1.values())) < 1e-12
print("m = 3,2,1,0: <3cos^2-1> =", " ".join(f"{q1[m]:+.5f}" for m in (3, 2, 1, 0)))
print("m = 3..-3: a_m =", [3*m*m - l*(l + 1) for m in ms[::-1]])
Acum = [sum(3*m*m - l*(l + 1) for m in range(l, l - nu, -1)) for nu in range(8)]
print("nu = 0..7: cumulative A =", Acum)

# symbolic closed forms
sl, sn, sk, sL, sJ = sp.symbols("l n k L J", positive=True)
Asum = sp.summation(3*(sl - sk)**2 - sl*(sl + 1), (sk, 0, sn - 1))
assert sp.expand(Asum - sn*(2*sl + 1 - sn)*(2*sl + 1 - 2*sn)/2) == 0
assert sp.expand(Asum + Asum.subs(sn, 2*sl + 1 - sn)) == 0
assert sp.expand(sp.summation(sl - sk, (sk, 0, sn - 1)) - sn*(2*sl + 1 - sn)/2) == 0

def rho(L, S, J):
    X = J*(J + 1) + L*(L + 1) - S*(S + 1)
    return (3*X*(X - 1) - 4*J*(J + 1)*L*(L + 1))/(2*J*(J + 1)*(2*J - 1)*(2*J + 3))

assert sp.simplify(rho(sL, sJ - sL, sJ) - sL*(2*sL - 1)/(sJ*(2*sJ - 1))) == 0
assert sp.simplify(rho(sL, sL - sJ, sJ)
                   - (sL + 1)*(2*sL + 3)/((sJ + 1)*(2*sJ + 3))) == 0

# operator identity Q(L):Q(J) = x^2 - x/2 - L^2 J^2/3 with explicit matrices
def angmom(j):
    m = np.arange(j, -j - 1, -1.0)
    up = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return [(up + up.T)/2, (up - up.T)/2j, np.diag(m).astype(complex)]

def quad_tensor(V):
    V2 = sum(v @ v for v in V)
    return [[(V[a] @ V[b] + V[b] @ V[a])/2 - (a == b)*V2/3 for b in range(3)]
            for a in range(3)], V2

Lm = [np.kron(v, np.eye(4)) for v in angmom(2)]
Jm = [a + np.kron(np.eye(5), v) for a, v in zip(Lm, angmom(1.5))]
(QL, L2m), (QJ, J2m) = quad_tensor(Lm), quad_tensor(Jm)
xm = sum(a @ b for a, b in zip(Lm, Jm))
lhs = sum(QL[a][b] @ QJ[a][b] for a in range(3) for b in range(3))
assert np.abs(lhs - (xm @ xm - xm/2 - L2m @ J2m/3)).max() < 1e-10
assert np.abs(sum(QJ[a][b] @ QJ[a][b] for a in range(3) for b in range(3))
              - J2m @ (4*J2m - 3*np.eye(20))/6).max() < 1e-10

# Fock space of 14 spin orbitals, bit p = 2(m+3) + (0 up, 1 down)
D = 1 << 14
st = np.arange(D)
pc = sum((st >> p) & 1 for p in range(14))
twoM_all = sum(((st >> p) & 1)*(2*(p//2 - l) + 1 - 2*(p % 2)) for p in range(14))

def one_body(o):
    R, Cc, V = [], [], []
    for a, b in zip(*np.nonzero(np.abs(o) > 1e-13)):
        a, b = int(a), int(b)
        s = st[(st >> b) & 1 == 1]
        s1 = s ^ (1 << b)
        ok = (s1 >> a) & 1 == 0
        s, s1 = s[ok], s1[ok]
        par = (pc[s & ((1 << b) - 1)] + pc[s1 & ((1 << a) - 1)]) % 2
        R.append(s1 | (1 << a)); Cc.append(s); V.append(o[a, b]*(1.0 - 2*par))
    return sps.csr_matrix((np.concatenate(V), (np.concatenate(R), np.concatenate(Cc))),
                          shape=(D, D))

def c_tensor(k, q):
    o = np.zeros((7, 7))
    for m in ms:
        if abs(m + q) <= l:
            o[m + q + l, m + l] = sqrt(2/(2*k + 1))*np.sum(
                wg*theta(l, m + q)*theta(k, q)*theta(l, m))
    return one_body(np.kron(o, np.eye(2)))

Fk = {2: 10.0, 4: 7.0, 6: 5.0}
print("model Slater integrals F2,F4,F6 =", Fk[2], Fk[4], Fk[6], "eV")
Hc = sps.csr_matrix((D, D))   # Coulomb energy up to a constant at fixed n
for k, F in Fk.items():
    for q in range(-k, k + 1):
        c = c_tensor(k, q)
        Hc = Hc + 0.5*F*(c @ c.T)
Q = 2*c_tensor(2, 0)
lz = np.diag(np.array(ms, float))
lp = np.diag([sqrt(l*(l + 1) - m*(m + 1)) for m in ms[:-1]], -1)
sz, s_up = np.diag([0.5, -0.5]), np.array([[0.0, 1.0], [0.0, 0.0]])
SO = one_body(np.kron(lz, sz) + 0.5*(np.kron(lp, s_up.T) + np.kron(lp.T, s_up)))
Lz, Lp = one_body(np.kron(lz, np.eye(2))), one_body(np.kron(lp, np.eye(2)))
Sz, Sp = one_body(np.kron(np.eye(7), sz)), one_body(np.kron(np.eye(7), s_up))
casimir = lambda P, Z: (P.T @ P + Z @ Z + Z).tocsr()
L2, S2, J2 = casimir(Lp, Lz), casimir(Sp, Sz), casimir(Lp + Sp, Lz + Sz)
i3 = np.flatnonzero(pc == 3)
H3, Lp3, Sp3 = Hc[i3][:, i3], Lp[i3][:, i3], Sp[i3][:, i3]
assert abs(H3 @ Lp3 - Lp3 @ H3).max() < 1e-10 and abs(H3 @ Sp3 - Sp3 @ H3).max() < 1e-10

block = lambda O, i: O[i][:, i].toarray()
expect = lambda O, i, v: float(v @ (O[i][:, i] @ v))
sector = lambda n, tM: np.flatnonzero((pc == n) & (twoM_all == tM))

def qnum(x):
    j = (sqrt(1 + 4*x) - 1)/2
    assert abs(2*j - round(2*j)) < 1e-7
    return Fr(round(2*j), 2)

def ls_state(n, tM):   # lowest Coulomb term, spin-orbit diagonalized inside it
    i = sector(n, tM)
    e, U = np.linalg.eigh(block(Hc, i))
    V = U[:, e < e[0] + 1e-7]
    return i, V @ np.linalg.eigh(V.T @ block(SO, i) @ V)[1][:, 0], e[0]

def full_state(n, tM, zeta, field=0.0):
    i = sector(n, tM)
    e, U = np.linalg.eigh(block(Hc, i) + zeta*block(SO, i) + field*block(Q, i))
    return i, U[:, 0], e[0]

names = "Ce Pr Nd Pm Sm Eu Gd Tb Dy Ho Er Tm Yb".split()
data = {}
print("ion n nu S L J A alpha_L rho alpha_J(formula) alpha_J(diagonalization)")
for n, name in enumerate(names, 1):
    nu = n if n <= 7 else n - 7
    S, L = Fr(min(n, 14 - n), 2), Fr(nu*(7 - nu), 2)
    J = abs(L - S) if n < 7 else L + S
    i, v, E0 = ls_state(n, n % 2)
    assert (qnum(expect(S2, i, v)), qnum(expect(L2, i, v)),
            qnum(expect(J2, i, v))) == (S, L, J)
    # the cumulative-filling determinant is an exact member of the lowest term
    up = range(l, l - min(n, 7), -1)
    dn = range(l, l - max(n - 7, 0), -1)
    d = sum(1 << (2*(m + l)) for m in up) + sum(1 << (2*(m + l) + 1) for m in dn)
    for O, val in ((Hc, E0), (L2, float(L*(L + 1))), (S2, float(S*(S + 1)))):
        row = O[d].toarray().ravel(); row[d] -= val
        assert np.abs(row).max() < 1e-8
    assert abs(Q[d, d] + 2*float(L)*(7 - 2*nu)/45) < 1e-12
    aL = -Fr(2*(7 - 2*nu), 45)/(2*L - 1) if L > 0 else Fr(0)
    r = rho(L, S, J) if (J > 0 and L > 0) else None
    aJ = r*aL if r is not None else Fr(0)
    for tM in range(n % 2, int(2*J) + 1, 2):
        i, v, _ = ls_state(n, tM)
        qv = expect(Q, i, v)
        assert abs(qv - float(aJ*(3*Fr(tM, 2)**2 - J*(J + 1)))) < 1e-9
    data[name] = (n, S, L, J, aL, aJ)
    if r is None:
        print(name, n, nu, S, L, J, Acum[nu], aL, "- -", f"<Q>={abs(qv):.6f}")
        continue
    num = qv/float(J*(2*J - 1))
    assert r > 0 and np.sign(num) == -np.sign(7 - 2*nu)
    assert (num < 0) == (name in "Ce Pr Nd Tb Dy Ho".split())
    print(name, n, nu, S, L, J, Acum[nu], aL, r, aJ, f"{num:+.6f}")
    if name == "Nd":
        occ = [sum(np.sum(v**2*((i >> (2*(m + l) + s)) & 1)) for s in (0, 1))
               for m in ms[::-1]]
print("Nd |J,J>, occupations m=3..-3:", " ".join(f"{o:.4f}" for o in occ))

# rho is not positive for every J: levels of the 7F term of f^6
for J in range(1, 7):
    i, v, _ = ls_state(6, 2*J)
    assert qnum(expect(J2, i, v)) == J
    num, r = expect(Q, i, v)/(J*(2*J - 1)), rho(Fr(3), Fr(3), Fr(J))
    assert abs(num - float(r*data["Eu"][4])) < 1e-9 and (num < 0) == (J <= 3)
    print(f"f6 7F J={J}: rho = {r}, alpha_J = {r*data['Eu'][4]} = {num:+.6f}")

print("intermediate coupling alpha_J at zeta = 0.1 eV, 0.3 eV")
for name, (n, S, L, J, aL, aJ) in data.items():
    vals = []
    for zeta in (0.1, 0.3):
        i, v, _ = full_state(n, n % 2, zeta)
        assert qnum(expect(J2, i, v)) == J
        if J > 0:
            i, v, _ = full_state(n, int(2*J), zeta)
            vals.append(expect(Q, i, v)/float(J*(2*J - 1)))
            assert aJ == 0 or np.sign(vals[-1]) == np.sign(float(aJ))
    if vals:
        print(f"  {name}: {vals[0]:+.6f} {vals[1]:+.6f}")

# worked example: two axial point charges, rank-2 field only
ke = C.e/(4*np.pi*C.epsilon_0)*1e10
qc, R, r2, zeta, r0 = -1.0, 2.5, 0.2, 0.2, 0.6
A20 = -qc*ke/R**3
pot = -qc*ke*(1/np.sqrt(R*R + r0*r0 - 2*R*r0*xg) + 1/np.sqrt(R*R + r0*r0 + 2*R*r0*xg))
assert abs(2.5*np.sum(wg*pot*(3*xg**2 - 1)/2)/(2*r0**2) - A20) < 1e-10
cm = C.e/(C.h*C.c*100)
print(f"e^2/(4 pi eps0) = {ke:.5f} eV*angstrom; 1 eV = {cm:.2f} cm^-1")
print(f"q = {qc} e, R = {R} angstrom, <r^2> = {r2} angstrom^2, zeta = {zeta} eV")
print(f"A20 = {A20:.5f} eV/angstrom^2, A20<r^2> = {A20*r2:.5f} eV")
for name in ("Dy", "Er"):
    n, S, L, J, aL, aJ = data[name]
    B = float(aJ)*r2*A20
    o_top, o_low = 3*J*J - J*(J + 1), Fr(3, 4) - J*(J + 1)
    E = {tM: full_state(n, tM, zeta, A20*r2)[2] for tM in range(1, 16, 2)}
    ground = min(E, key=E.get)
    assert ground == (15 if aJ < 0 else 1)
    first, full = B*float(o_top - o_low), E[15] - E[1]
    # tolerance covers intermediate coupling and field mixing with other levels
    # (mostly of other terms), both absent from the first-order LS value
    assert abs(full/first - 1) < 0.25
    print(f"f{n}: B20 = {B:+.5e} eV; O20(15/2) = {o_top}, O20(1/2) = {o_low}")
    print(f"f{n}: E(15/2) = {B*float(o_top):+.5f} eV, E(1/2) = {B*float(o_low):+.5f} eV")
    print(f"f{n}: E(15/2)-E(1/2) = {first:+.5f} eV = {first*cm:+.1f} cm^-1")
    print(f"f{n}: full model {full:+.5f} eV, ground |M| = {ground}/2")
print("all tests passed")
```

Printed output:

```
m = 3,2,1,0: <3cos^2-1> = -0.66667 +0.00000 +0.40000 +0.53333
m = 3..-3: a_m = [15, 0, -9, -12, -9, 0, 15]
nu = 0..7: cumulative A = [0, 15, 15, 6, -6, -15, -15, 0]
model Slater integrals F2,F4,F6 = 10.0 7.0 5.0 eV
ion n nu S L J A alpha_L rho alpha_J(formula) alpha_J(diagonalization)
Ce 1 1 1/2 3 5/2 15 -2/45 9/7 -2/35 -0.057143
Pr 2 2 1 5 4 15 -2/135 78/55 -52/2475 -0.021010
Nd 3 3 3/2 6 9/2 6 -2/495 35/22 -7/1089 -0.006428
Pm 4 4 2 6 4 -6 2/495 21/11 14/1815 +0.007713
Sm 5 5 5/2 5 5/2 -15 2/135 39/14 13/315 +0.041270
Eu 6 6 3 3 0 -15 2/45 - - <Q>=0.000000
Gd 7 7 7/2 0 7/2 0 0 - - <Q>=0.000000
Tb 8 1 3 3 6 15 -2/45 5/22 -1/99 -0.010101
Dy 9 2 5/2 5 15/2 15 -2/135 3/7 -2/315 -0.006349
Ho 10 3 2 6 8 6 -2/495 11/20 -1/450 -0.002222
Er 11 4 3/2 6 15/2 -6 2/495 22/35 4/1575 +0.002540
Tm 12 5 1 5 6 -15 2/135 15/22 1/99 +0.010101
Yb 13 6 1/2 3 7/2 -15 2/45 5/7 2/63 +0.031746
Nd |J,J>, occupations m=3..-3: 0.9997 0.9816 0.7880 0.2085 0.0216 0.0006 0.0000
f6 7F J=1: rho = -9/2, alpha_J = -1/5 = -0.200000
f6 7F J=2: rho = -11/14, alpha_J = -11/315 = -0.034921
f6 7F J=3: rho = -1/6, alpha_J = -1/135 = -0.007407
f6 7F J=4: rho = 9/154, alpha_J = 1/385 = +0.002597
f6 7F J=5: rho = 1/6, alpha_J = 1/135 = +0.007407
f6 7F J=6: rho = 5/22, alpha_J = 1/99 = +0.010101
intermediate coupling alpha_J at zeta = 0.1 eV, 0.3 eV
  Ce: -0.057143 -0.057143
  Pr: -0.020482 -0.019165
  Nd: -0.006208 -0.005132
  Pm: +0.007815 +0.008609
  Sm: +0.041367 +0.043002
  Gd: -0.000013 -0.000363
  Tb: -0.010070 -0.009926
  Dy: -0.006308 -0.006061
  Ho: -0.002172 -0.001894
  Er: +0.002573 +0.002749
  Tm: +0.010119 +0.010217
  Yb: +0.031746 +0.031746
e^2/(4 pi eps0) = 14.39965 eV*angstrom; 1 eV = 8065.54 cm^-1
q = -1.0 e, R = 2.5 angstrom, <r^2> = 0.2 angstrom^2, zeta = 0.2 eV
A20 = 0.92158 eV/angstrom^2, A20<r^2> = 0.18432 eV
f9: B20 = -1.17026e-03 eV; O20(15/2) = 105, O20(1/2) = -63
f9: E(15/2) = -0.12288 eV, E(1/2) = +0.07373 eV
f9: E(15/2)-E(1/2) = -0.19660 eV = -1585.7 cm^-1
f9: full model -0.18244 eV, ground |M| = 15/2
f11: B20 = +4.68103e-04 eV; O20(15/2) = 105, O20(1/2) = -63
f11: E(15/2) = +0.04915 eV, E(1/2) = -0.02949 eV
f11: E(15/2)-E(1/2) = +0.07864 eV = +634.3 cm^-1
f11: full model +0.08688 eV, ground |M| = 1/2
all tests passed
```
